# Nonnegative Ion-Energy Inversion and Peak-Width Error from Retarding-Field Current: verification in Python

```python
"""
Result under test: a retarding-field current I(V) = integral K(E-V) g(E) dE is
inverted by minimizing chi^2 + lam * integral (g'')^2 dE subject to g >= 0.
The noise error of the peak width W is sqrt(r^T Sigma r), r = dW/dI.
g: ion energy distribution (uA/eV); K: Gaussian-blurred step; Sigma: covariance
of the averaged current; W: distance between the outer half-height crossings,
each taken relative to the horn on its own side of the mean energy.
Synthetic data come from ion trajectories, not from the inversion matrix.
Energies are in eV, voltages in V, currents in uA unless marked otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import lsq_linear
from scipy.special import ndtr

rng = np.random.default_rng(2718)


def gauss(z):
    return np.exp(-0.5 * z * z) / np.sqrt(2 * np.pi)


# ---------- rf sheath: rough parameters of a low-pressure iodine plasma ----------
mass = 126.90447 * sc.atomic_mass
v_mean, v_rf, t_e, n_edge = 100.0, 50.0, 3.0, 1e16
freq = 13.56e6
omega = 2 * np.pi * freq
bohm = np.sqrt(sc.e * t_e / mass)
j_ion = sc.e * n_edge * bohm


def child_current(voltage, gap):
    return 4 / 9 * sc.epsilon_0 * np.sqrt(2 * sc.e / mass) * voltage**1.5 / gap**2


def child_width(voltage):
    return np.sqrt(child_current(voltage, 1.0) / j_ion)


s = child_width(v_mean)
# Poisson equation checked by a finite difference of the Child potential
x0, dx = 0.5 * s, 1e-3 * s
pot = v_mean * (np.array([x0 - dx, x0, x0 + dx]) / s) ** (4 / 3)
curvature = (pot[0] - 2 * pot[1] + pot[2]) / dx**2
charge_term = j_ion / (sc.epsilon_0 * np.sqrt(2 * sc.e * pot[1] / mass))
assert abs(curvature / charge_term - 1) < 1e-4


def ion_energies(amplitude, ion_mass, phases=720, steps=800):
    """RK4 through the sheath; u = (position / sheath width)^(1/3)."""
    phase = 2 * np.pi * np.arange(phases) / phases
    state = np.array([np.full(phases, t_e / 2), phase])
    du = 1 / steps

    def rate(u, y):
        speed = np.sqrt(2 * sc.e * y[0] / ion_mass)
        return np.array([4 * u**3 * (v_mean + amplitude * np.sin(y[1])),
                         omega * 3 * s * u**2 / speed])
    for k in range(steps):
        u = k * du
        k1 = rate(u, state)
        k2 = rate(u + du / 2, state + du * k1 / 2)
        k3 = rate(u + du / 2, state + du * k2 / 2)
        k4 = rate(u + du, state + du * k3)
        state = state + du * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return state[0]


speed_wall = np.sqrt(2 * sc.e * v_mean / mass)
transit_phase = 3 * omega * s / speed_wall


def split_formula(amplitude):
    return 8 * amplitude * speed_wall / (3 * omega * s)


small = ion_energies(1.0, mass)
assert abs(np.ptp(small) / split_formula(1.0) - 1) < 0.03
energies = ion_energies(v_rf, mass)
split_traj = np.ptp(energies)
assert abs(split_traj / split_formula(v_rf) - 1) < 0.10

# ---------- analyser, true distribution and true current ----------
area, transmission = 1e-4, 0.05
i_total = j_ion * area * transmission * 1e6
sig_int, sig_res = 1.0, 1.0
h = 0.5
nodes = np.arange(80, 125 + h / 2, h)
volts = nodes.copy()
n, m = len(nodes), len(volts)


def current_of(ions):
    blur = np.hypot(sig_int, sig_res)
    return i_total * ndtr((ions[None, :] - volts[:, None]) / blur).mean(axis=1)


def distribution(grid):
    z = (grid[:, None] - energies[None, :]) / sig_int
    return i_total * gauss(z).mean(axis=1) / sig_int


i_true = current_of(energies)


def response(width):
    def p(x):
        z = x / width
        return 0.5 * ((x * x + width**2) * ndtr(z) + x * width * gauss(z))
    x = nodes[None, :] - volts[:, None]
    return (p(x + h) - 2 * p(x) + p(x - h)) / h


A = response(sig_res)
for i, j in [(40, 38), (40, 40), (40, 43), (20, 60)]:
    def integrand(e):
        return ndtr((e - volts[i]) / sig_res) * (1 - abs(e - nodes[j]) / h)
    value = (quad(integrand, nodes[j] - h, nodes[j])[0]
             + quad(integrand, nodes[j], nodes[j] + h)[0])
    assert abs(value - A[i, j]) < 1e-9
grid_error = np.max(abs(A @ distribution(nodes) - i_true))
assert grid_error < 0.003 * i_total

# ---------- repeated sweeps and measured noise ----------
sweeps, floor, relative = 20, 0.005 * i_total, 0.02
sd_sweep = np.sqrt(floor**2 + (relative * i_true) ** 2)
data = i_true + sd_sweep * rng.standard_normal((sweeps, m))
i_mean, s2 = data.mean(axis=0), data.var(axis=0, ddof=1)
X = np.column_stack([np.ones(m), i_mean**2])
coef = np.array([np.mean(s2[-20:]), np.mean(s2[:20] / i_mean[:20] ** 2)])
for _ in range(20):
    model = np.maximum(X @ coef, 1e-12)
    coef = np.linalg.lstsq(X / model[:, None], s2 / model, rcond=None)[0]
assert np.all(coef > 0)
sd = np.sqrt(X @ coef / sweeps)
assert np.max(abs(sd * np.sqrt(sweeps) / sd_sweep - 1)) < 0.15

# ---------- constrained inversion ----------
L = (np.diag(np.full(n, -2.0)) + np.diag(np.ones(n - 1), 1)
     + np.diag(np.ones(n - 1), -1)) / h**2
penalty = h * L.T @ L


def invert(current, lam, start=None, matrix=A):
    """Block pivoting; single exchanges guarantee that it terminates."""
    B = matrix / sd[:, None]
    hess, c = B.T @ B + lam * penalty, B.T @ (current / sd)
    free = np.ones(n, bool) if start is None else start.copy()
    best, tries = n + 1, 3
    for _ in range(5000):
        g = np.zeros(n)
        g[free] = np.linalg.solve(hess[np.ix_(free, free)], c[free])
        dual = hess @ g - c
        bad = (free & (g < -1e-8)) | (~free & (dual < -1e-11 * np.max(abs(c))))
        count = bad.sum()
        if count == 0:
            return np.maximum(g, 0), free
        if count < best:
            best, tries = count, 3
            free = free ^ bad
        elif tries > 0:
            tries -= 1
            free = free ^ bad
        else:
            free[np.nonzero(bad)[0][-1]] ^= True
    raise RuntimeError("pivoting did not finish")


def inverse_and_dof(free, lam):
    B = A[:, free] / sd[:, None]
    info = B.T @ B
    inv = np.linalg.inv(info + lam * penalty[np.ix_(free, free)])
    return inv, info, np.sum(inv * info)


def risk(current, g, free, lam):
    dof = inverse_and_dof(free, lam)[2]
    return np.sum(((A @ g - current) / sd) ** 2) + 2 * dof - m


lambdas = 10.0 ** np.arange(6, -1.1, -0.5)


def choose(current):
    scores, free = [], None
    for lam in lambdas:
        g, free = invert(current, lam, free)
        scores.append(risk(current, g, free, lam))
    return lambdas[int(np.argmin(scores))]


# ---------- width, its gradient and its noise error ----------
def peak_width(g, grid):
    step, q = grid[1] - grid[0], np.zeros(len(g))
    middle = int(np.searchsorted(grid, np.sum(g * grid) / np.sum(g)))
    edges = []
    for side in (-1, 1):
        k = (int(np.argmax(g[:middle])) if side < 0
             else middle + int(np.argmax(g[middle:])))
        a, b, c = g[k - 1:k + 2]
        t = np.clip(0.5 * (a - c) / (a - 2 * b + c), -0.5, 0.5)
        weights = np.array([t * (t - 1) / 2, 1 - t * t, t * (t + 1) / 2])
        half = weights @ g[k - 1:k + 2] / 2
        inner = k
        while g[inner + side] > half:
            inner += side
        outer = inner + side
        drop = g[inner] - g[outer]
        f = (g[inner] - half) / drop
        edges.append(grid[inner] + side * step * f)
        q[inner] += step * (1 - f) / drop
        q[outer] += step * f / drop
        q[k - 1:k + 2] -= step * weights / (2 * drop)
    return edges[1] - edges[0], q


def width_error(g, free, lam):
    width, q = peak_width(g, nodes)
    inv, info, dof = inverse_and_dof(free, lam)
    r = (A[:, free] @ (inv @ q[free])) / sd**2
    return width, np.sqrt(np.sum((r * sd) ** 2)), r, q, inv, info, dof


lam = choose(i_mean)
assert lambdas[-1] < lam < lambdas[0]
g, free = invert(i_mean, lam)
width, sig_w, r, q, inv, info, dof = width_error(g, free, lam)
chi2 = np.sum(((A @ g - i_mean) / sd) ** 2)

# optimality, judged from the stacked least-squares problem
stack = np.vstack([A / sd[:, None], np.sqrt(lam * h) * L])
rhs = np.concatenate([i_mean / sd, np.zeros(n)])
gradient = stack.T @ (stack @ g - rhs)
scale = np.max(abs(stack.T @ rhs))
assert np.min(g) >= 0 and np.min(gradient) > -1e-7 * scale
assert np.max(abs(gradient[g > 1e-7])) < 1e-7 * scale
other = lsq_linear(stack, rhs, bounds=(0, np.inf), tol=1e-12, max_iter=500).x
cost, cost_other = [np.sum((stack @ y - rhs) ** 2) for y in (g, other)]
assert cost <= cost_other * (1 + 1e-8) and cost_other < 1.01 * cost

# scale invariance and the complete current-to-width derivative
assert abs(q @ g) < 1e-8
assert abs(peak_width(invert(1.3 * i_mean, lam)[0], nodes)[0] - width) < 1e-5
for _ in range(3):
    change = 1e-3 * sd * rng.standard_normal(m)
    plus, minus = [peak_width(invert(i_mean + t * change, lam, free)[0],
                              nodes)[0] for t in (1, -1)]
    assert abs((plus - minus) / 2 - r @ change) < 2e-5 * sig_w

fine = np.arange(80, 125.001, 0.02)
true_width = peak_width(distribution(fine), fine)[0]
z = (fine[:, None] - energies[None, :]) / np.hypot(sig_int, sig_res)
blurred_width = peak_width(gauss(z).mean(axis=1), fine)[0]
g_clean, free_clean = invert(i_true, lam)
clean_width = peak_width(g_clean, nodes)[0]
boot_bias = peak_width(invert(A @ g, lam)[0], nodes)[0] - width
cov = inv @ info @ inv
sig_diag = np.sqrt(np.sum(q[free] ** 2 * np.diag(cov)))
sig_post = np.sqrt(q[free] @ inv @ q[free])
horn = int(np.argmax(g))
sd_horn = np.sqrt(cov[np.sum(free[:horn]), np.sum(free[:horn])])
sd_naive = np.hypot(sd[horn - 1], sd[horn + 1]) / (2 * h)

scan = []
for factor in (0.01, 1.0, 100.0):
    gs, fs = invert(i_true, factor * lam)
    ws, es = width_error(gs, fs, factor * lam)[:2]
    scan.append((factor, ws - true_width, es))
assert scan[2][1] > scan[1][1] and scan[2][1] > 0

# ---------- fresh data: fixed lambda, then lambda chosen anew ----------
replicas = 500
widths, errors, risk_gap = [], [], []
for _ in range(replicas):
    sample = i_true + sd * rng.standard_normal(m)
    gr, fr = invert(sample, lam, free_clean)
    wr, er = width_error(gr, fr, lam)[:2]
    widths.append(wr)
    errors.append(er)
    loss = np.sum(((A @ gr - i_true) / sd) ** 2)
    risk_gap.append(risk(sample, gr, fr, lam) - loss)
widths, errors, risk_gap = map(np.array, (widths, errors, risk_gap))
scatter = widths.std(ddof=1)
# finite sampling, curvature of W and changes of the free set limit agreement
assert abs(errors.mean() / scatter - 1) < 0.25
assert abs(risk_gap.mean()) < 4 * risk_gap.std(ddof=1) / np.sqrt(replicas)
cover_true = np.mean(abs(widths - true_width) < 1.96 * errors)
cover_clean = np.mean(abs(widths - clean_width) < 1.96 * errors)
reselected, trials = [], 100
for _ in range(trials):
    sample = i_true + sd * rng.standard_normal(m)
    reselected.append(peak_width(invert(sample, choose(sample))[0], nodes)[0])

# ---------- neglected effects for the same example ----------
energies_i2 = ion_energies(v_rf, 2 * mass)


def shift(current, matrix=A):
    return peak_width(invert(current, lam, matrix=matrix)[0], nodes)[0] - clean_width


shift_i2 = shift(0.8 * i_true + 0.2 * current_of(energies_i2))
shift_offset = shift(i_true + 0.005 * i_total)
shift_resolution = shift(i_true, response(1.2 * sig_res))
pressure, gas_t, cross_section = 2.0, 300.0, 1e-18
density = pressure * 1e-3 * sc.torr / (sc.k * gas_t)
free_path = 1 / (density * cross_section)
depth, gap, ion_t = 3e-3, 1e-3, 0.05

print(f"Mean / rf amplitude: {v_mean:.0f} / {v_rf:.0f} V")
print(f"Frequency: {freq/1e6:.2f} MHz; electron temperature: {t_e:.1f} eV")
print(f"Sheath-edge density: {n_edge/1e6:.1e} cm^-3")
print(f"I+ mass: {mass/sc.atomic_mass:.3f} u; Bohm speed: {bohm:.0f} m/s")
print(f"Ion current density: {j_ion*0.1:.4f} mA/cm2")
print(f"Mean sheath width: {s*1e3:.3f} mm")
print(f"Transit phase omega*tau for zero entry energy: {transit_phase:.2f} rad")
print(f"Splitting, formula / trajectories: {split_formula(v_rf):.3f} / {split_traj:.3f} eV")
print(f"Trajectory energy range: {energies.min():.3f} to {energies.max():.3f} eV")
print(f"Collector area: {area*1e4:.1f} cm2; transmission: {transmission:.2f}")
print(f"Full collector current: {i_total:.3f} uA")
print(f"Intrinsic / analyser sigma: {sig_int:.2f} / {sig_res:.2f} eV")
print(f"Window: {nodes[0]:.0f} to {nodes[-1]:.0f} eV; step: {h:.2f} eV")
print(f"Nodes / voltages / sweeps: {n} / {m} / {sweeps}")
print(f"Sweep noise floor, set / fitted: {floor:.4f} / {np.sqrt(coef[0]):.4f} uA")
print(f"Proportional noise, set / fitted: {100*relative:.2f} / {100*np.sqrt(coef[1]):.2f} %")
print(f"Mean-current noise, first / last voltage: {sd[0]:.4f} / {sd[-1]:.4f} uA")
print(f"Largest hat-grid current error: {grid_error:.4f} uA")
print(f"Chosen lambda: {lam:.3e} eV^5/uA^2")
print(f"chi^2 / effective degrees of freedom: {chi2:.2f} / {dof:.2f}")
print(f"Free / zero-bound nodes: {free.sum()} / {n-free.sum()}")
print(f"Highest horn: {nodes[horn]:.1f} eV, {g[horn]:.3f} uA/eV")
print(f"Horn noise, inversion / difference: {sd_horn:.4f} / {sd_naive:.4f} uA/eV")
print(f"True width: {true_width:.3f} eV")
print(f"Width with analyser blur left in: {blurred_width:.3f} eV")
print(f"Recovered width: {width:.3f} eV = {width*sc.e*1e18:.3f} aJ")
print(f"Propagated width error (1 sigma): {sig_w:.3f} eV = {sig_w*sc.e*1e18:.4f} aJ")
print(f"Width error if correlations dropped: {sig_diag:.3f} eV")
print(f"Width error from inverse Hessian of half the objective: {sig_post:.3f} eV")
print(f"Noise-free recovered width: {clean_width:.3f} eV")
print(f"Width bias, true / data-only estimate: {clean_width-true_width:+.3f} / {boot_bias:+.3f} eV")
for factor, bias, err in scan:
    print(f"Lambda x {factor:g}: bias {bias:+.3f} eV, noise error {err:.3f} eV")
print(f"Replicas, fixed / reselected lambda: {replicas} / {trials}")
print(f"Fixed lambda: mean width {widths.mean():.3f} eV, scatter {scatter:.3f} eV")
print(f"Mean propagated error in replicas: {errors.mean():.3f} eV")
print(f"95% interval coverage of true width: {100*cover_true:.1f} %")
print(f"95% interval coverage of noise-free width: {100*cover_clean:.1f} %")
print(f"Reselected lambda: mean {np.mean(reselected):.3f} eV, scatter {np.std(reselected, ddof=1):.3f} eV")
print(f"Risk estimate minus loss: {risk_gap.mean():+.3f} +/- {risk_gap.std(ddof=1)/np.sqrt(replicas):.3f}")
print(f"I2+ trajectory splitting: {np.ptp(energies_i2):.3f} eV")
print(f"Width shift, 20% I2+ current: {shift_i2:+.3f} eV")
print(f"Width shift, offset 0.5% of full current: {shift_offset:+.3f} eV")
print(f"Width shift, resolution taken 20% too wide: {shift_resolution:+.3f} eV")
print(f"Pressure: {pressure:.1f} mTorr; gas temperature: {gas_t:.0f} K")
print(f"Assumed collision cross-section: {cross_section*1e4:.1e} cm2")
print(f"Ion mean free path: {free_path*1e3:.2f} mm")
print(f"Collision probability, sheath: {100*(1-np.exp(-s/free_path)):.1f} %")
print(f"Collision probability, {depth*1e3:.0f} mm analyser: {100*(1-np.exp(-depth/free_path)):.1f} %")
print(f"Analyser current / Child limit, {gap*1e3:.0f} mm gap: {j_ion*transmission/child_current(v_mean, gap):.4f}")
print(f"Mean transverse energy at T_i={ion_t:.2f} eV: {ion_t:.2f} eV")
print(f"Static sheath widths at voltage extremes: {child_width(v_mean-v_rf)*1e3:.3f} / {child_width(v_mean+v_rf)*1e3:.3f} mm")
print("OK")
```

Output:

```
Mean / rf amplitude: 100 / 50 V
Frequency: 13.56 MHz; electron temperature: 3.0 eV
Sheath-edge density: 1.0e+10 cm^-3
I+ mass: 126.904 u; Bohm speed: 1510 m/s
Ion current density: 0.2420 mA/cm2
Mean sheath width: 1.416 mm
Transit phase omega*tau for zero entry energy: 29.35 rad
Splitting, formula / trajectories: 13.627 / 13.620 eV
Trajectory energy range: 94.747 to 108.367 eV
Collector area: 1.0 cm2; transmission: 0.05
Full collector current: 12.099 uA
Intrinsic / analyser sigma: 1.00 / 1.00 eV
Window: 80 to 125 eV; step: 0.50 eV
Nodes / voltages / sweeps: 91 / 91 / 20
Sweep noise floor, set / fitted: 0.0605 / 0.0618 uA
Proportional noise, set / fitted: 2.00 / 2.10 %
Mean-current noise, first / last voltage: 0.0585 / 0.0138 uA
Largest hat-grid current error: 0.0086 uA
Chosen lambda: 1.000e+01 eV^5/uA^2
chi^2 / effective degrees of freedom: 72.21 / 10.97
Free / zero-bound nodes: 39 / 52
Highest horn: 96.0 eV, 1.253 uA/eV
Horn noise, inversion / difference: 0.0359 / 0.0663 uA/eV
True width: 14.997 eV
Width with analyser blur left in: 15.550 eV
Recovered width: 15.247 eV = 2.443 aJ
Propagated width error (1 sigma): 0.112 eV = 0.0179 aJ
Width error if correlations dropped: 0.082 eV
Width error from inverse Hessian of half the objective: 0.209 eV
Noise-free recovered width: 15.153 eV
Width bias, true / data-only estimate: +0.155 / +0.003 eV
Lambda x 0.01: bias +0.025 eV, noise error 0.537 eV
Lambda x 1: bias +0.155 eV, noise error 0.099 eV
Lambda x 100: bias +0.524 eV, noise error 0.036 eV
Replicas, fixed / reselected lambda: 500 / 100
Fixed lambda: mean width 15.154 eV, scatter 0.101 eV
Mean propagated error in replicas: 0.101 eV
95% interval coverage of true width: 64.8 %
95% interval coverage of noise-free width: 92.0 %
Reselected lambda: mean 15.105 eV, scatter 0.170 eV
Risk estimate minus loss: -0.271 +/- 0.601
I2+ trajectory splitting: 9.881 eV
Width shift, 20% I2+ current: -0.357 eV
Width shift, offset 0.5% of full current: +0.000 eV
Width shift, resolution taken 20% too wide: -0.287 eV
Pressure: 2.0 mTorr; gas temperature: 300 K
Assumed collision cross-section: 1.0e-14 cm2
Ion mean free path: 15.53 mm
Collision probability, sheath: 8.7 %
Collision probability, 3 mm analyser: 17.6 %
Analyser current / Child limit, 1 mm gap: 0.0249
Mean transverse energy at T_i=0.05 eV: 0.05 eV
Static sheath widths at voltage extremes: 0.842 / 1.919 mm
OK
```
